# Exact discrete transparent boundaries for Crank-Nicolson wave-packet propagation

An electron wave packet crosses a device and enters a uniform lead. In the real structure it keeps going. In a calculation the grid must stop somewhere, and an ordinary end, such as a wall where the wave function vanishes, sends the packet back into the device. The grid therefore needs an end condition that acts as the missing lead would. That condition can be found for the time-stepping scheme itself, starting from a device with one grid point.

## One grid point, two time steps

Take a particle of mass $m$ on points $x_j=j\Delta x$, with hopping energy $t=\hbar^2/(2m\Delta x^2)$ and

$$(H\psi)_j=-t(\psi_{j+1}-2\psi_j+\psi_{j-1})+V_j\psi_j .$$

The Crank-Nicolson step is

$$\frac{i\hbar}{\Delta t}(\psi^{n+1}-\psi^n)=H\varphi^n,\qquad \varphi^n=\tfrac12(\psi^{n+1}+\psi^n). \tag{1}$$

The potential is real and bounded. Let the device be the site $j=0$, with $\psi_0^0=1$ and $V=0$ everywhere. The leads are initially empty.

In the first step an empty lead site has $\psi_j^1=2\varphi_j^0$. Dividing (1) by $t$ gives

$$i\rho\,\varphi_j^0=2\varphi_j^0-\varphi_{j+1}^0-\varphi_{j-1}^0,\qquad \rho=\frac{2\hbar}{t\Delta t},$$

or $\varphi_{j+1}^0+\varphi_{j-1}^0=\beta\varphi_j^0$ with $\beta=2-i\rho$. The solutions are powers of the roots of $\ell_0+1/\ell_0=\beta$. Their product is one, and only the root with $|\ell_0|<1$ has finite norm in the lead. Hence $\varphi_1^0=\ell_0\varphi_0^0$.

In the second step the lead is no longer empty. With $\psi_j^1=2\varphi_j^0$, equation (1) becomes $i\rho(\varphi_j^1-2\varphi_j^0)=2\varphi_j^1-\varphi_{j+1}^1-\varphi_{j-1}^1$, so

$$\varphi_{j+1}^1+\varphi_{j-1}^1-\beta\varphi_j^1=2i\rho\,\ell_0^j\varphi_0^0 .$$

The source is itself a solution of the homogeneous equation, so try $\varphi_j^1=\ell_0^j(\varphi_0^1+Cj)$. The terms proportional to $j$ cancel, leaving $C(\ell_0-1/\ell_0)=2i\rho\varphi_0^0$. At $j=1$,

$$\varphi_1^1=\ell_0\varphi_0^1+\ell_1\varphi_0^0,\qquad \ell_1=-\frac{2i\rho\,\ell_0^2}{1-\ell_0^2}.$$

The second coefficient is the lead's memory of the first step.

For numbers, use $\Delta x=2$ nm, $\Delta t=4$ fs and $t=0.14216$ eV. Then $t\Delta t/\hbar=0.864$ and $\rho=2.315$. The formulas give $\ell_0=0.183+0.259i$ and $\ell_1=0.408+0.189i$.

At the device site both neighbours equal $\ell_0\varphi_0^0$. Equation (1), with $\psi_0^1-\psi_0^0=2(\varphi_0^0-1)$, gives

$$\left[1+0.864i(1-\ell_0)\right]\varphi_0^0=1 .$$

The bracket is $1.224+0.706i$, so $\varphi_0^0=0.613-0.354i$ and $\psi_0^1=2\varphi_0^0-1=0.226-0.707i$. The probability on the site is 0.551; the rest is in the leads.

The second step has the same bracket, but its right side is $\psi_0^1+0.864i\,\ell_1\varphi_0^0=0.251-0.434i$. Thus $\varphi_0^1\simeq-0.355i$ and $\psi_0^2=2\varphi_0^1-\psi_0^1\simeq-0.23$, a probability of about 0.05. The leads have been included without storing any lead site.

## The general condition

Now let the device occupy sites $1,\ldots,N$. Each lead has constant potential $V$, which may differ between the two ends, and is initially empty. Consider the right lead; the left one is its mirror image.

On the infinite lattice, (1) reads

$$\psi^{n+1}=\left(1+\frac{i\Delta t}{2\hbar}H\right)^{-1}\left(1-\frac{i\Delta t}{2\hbar}H\right)\psi^n .$$

Because $H$ is bounded and Hermitian, this map is unitary and the total norm is constant. For $|z|>1$ the transforms $\hat\psi_j=\sum_{n\ge0}\psi_j^nz^{-n}$ therefore converge and have finite norm over $j$. Shifting the index gives $\sum_n\psi_j^{n+1}z^{-n}=z\hat\psi_j-z\psi_j^0$, and in the lead the last term is zero. Hence $\hat\varphi_j=(z+1)\hat\psi_j/2$, while the time difference becomes $(z-1)\hat\psi_j$. Equation (1) turns into

$$(H\hat\varphi)_j=E(z)\hat\varphi_j,\qquad E(z)=\frac{2i\hbar}{\Delta t}\,\frac{z-1}{z+1}. \tag{2}$$

Its solutions are powers of $\ell$, where

$$\ell+\frac1\ell=2+\frac{V-E(z)}t . \tag{3}$$

The real part of $(z-1)/(z+1)$ is $(|z|^2-1)/|z+1|^2$, so

$$\operatorname{Im}E=\frac{2\hbar}{\Delta t}\frac{|z|^2-1}{|z+1|^2}>0 .$$

The right side of (3) is then not real. If $|\ell|$ were one, the left side would be $2\operatorname{Re}\ell$, which is real. So neither root lies on the unit circle, and since their product is one, exactly one lies inside. Finite norm selects it: $\hat\varphi_{N+1}=\ell(z)\hat\varphi_N$.

With $w=1/z$, this root is analytic for $|w|<1$. Write $\ell=\sum_k\ell_kw^k$. A product of transforms is a convolution in time, so

$$\varphi_{N+1}^n=\sum_{k=0}^n\ell_k\,\varphi_N^{n-k}. \tag{4}$$

The infinite-lattice solution obeys (4), and the next section shows that the finite problem has one solution per step. The two therefore coincide inside the device. The condition is exact for the discrete scheme; errors of the scheme relative to the continuum equation remain. The derivation fails if the lead initially contains a wave, if its potential or spacing varies, or if $\Delta t$ changes during the run.

**Computing the coefficients.** Put $a=2+V/t$ and $\beta=a-i\rho$. Multiplying (3) by $(1+w)\ell$ gives

$$(1+w)\ell^2-(\beta+\beta^*w)\ell+(1+w)=0 . \tag{5}$$

Let $S=\beta+\beta^*w-2(1+w)\ell$. By the quadratic formula $S^2=Q$, where

$$Q=(\beta+\beta^*w)^2-4(1+w)^2=c_0+c_1w+c_2w^2,$$

with $c_0=\beta^2-4$, $c_1=2(|\beta|^2-4)$ and $c_2=\beta^{*2}-4$. Differentiating $S^2=Q$ and multiplying by $S$ gives $2QS'=Q'S$. Equating coefficients of $w^k$,

$$c_0(k+1)S_{k+1}=\tfrac12c_1(1-2k)S_k+c_2(2-k)S_{k-1},$$

with $S_{-1}=0$. Start from $S_0=\sqrt{c_0}$, with the sign that makes $|\ell_0|<1$. The definition of $S$ then yields

$$\ell_0=\frac{\beta-S_0}2,\qquad \ell_1=\frac{\beta^*-S_1}2-\ell_0,\qquad \ell_k=-\frac{S_k}2-\ell_{k-1}\quad(k\ge2).$$

The zeros of $Q$ satisfy $\beta+\beta^*w=\pm2(1+w)$, so $w=-(\beta\mp2)/(\beta^*\mp2)$, which has modulus one. Near each zero $\ell$ contains a square root, whose series coefficients fall as $k^{-3/2}$. At $w=-1$ the chosen root goes smoothly to zero, so no slower tail arises there. For $V=0$ the largest value of $|\ell_k|k^{3/2}$ is 0.909 both for $k=1000$ to 1999 and for $k=2000$ to 4000. The memory is long: evaluated directly, step $n$ needs a sum over $n$ earlier edge values, and the total work at the boundary then grows as the square of the number of steps.

## Why no time step makes it unstable

Take the imaginary part of (3):

$$\operatorname{Im}\ell\left(1-\frac1{|\ell|^2}\right)=-\frac{\operatorname{Im}E}t<0 .$$

The bracket is negative, so $\operatorname{Im}\ell(z)>0$ for every $|z|>1$. The same holds for $\ell_0$, the value at $z\to\infty$, because $E(\infty)=2i\hbar/\Delta t$.

First, each step can be solved. The unknown $\varphi^n$ is multiplied by the matrix $A=1+i\Delta tH_{\rm eff}/(2\hbar)$, where $H_{\rm eff}$ is the device Hamiltonian with $-t\ell_0$ added at each end. For any device vector $u$,

$$\operatorname{Re}\langle u,Au\rangle=\|u\|^2+\frac{t\Delta t}{2\hbar}\sum_{\rm ends}\operatorname{Im}\ell_0\,|u_{\rm end}|^2\ge\|u\|^2,$$

so $Au=0$ requires $u=0$.

Next, follow the norm in the device. Since $\varphi^n$ is the average of the two states,

$$\|\psi^{n+1}\|^2-\|\psi^n\|^2=2\operatorname{Re}\langle\varphi^n,\psi^{n+1}-\psi^n\rangle .$$

Insert (1). The factor $-i\Delta t/\hbar$ converts the real part into $(2\Delta t/\hbar)$ times the imaginary part of $\langle\varphi^n,H\varphi^n\rangle$. The Hermitian interior contributes nothing. Writing $f^n$ for $\varphi^n$ at an end site,

$$\|\psi^{n+1}\|^2-\|\psi^n\|^2=-\frac{2t\Delta t}\hbar\sum_{\rm ends}\operatorname{Im}\Big[f^{n*}\sum_{k=0}^n\ell_kf^{n-k}\Big]. \tag{6}$$

One term of this sum can have either sign, so add $M$ steps. Set $f^n=0$ for $n\ge M$, which leaves the first $M$ convolutions unchanged, and define $F(z)=\sum_{n<M}f^nz^{-n}$. Parseval's identity on the circle $|z|=r>1$ gives

$$\sum_{n<M}r^{-2n}f^{n*}\sum_{k=0}^n\ell_kf^{n-k}=\frac1{2\pi}\int_0^{2\pi}|F(re^{i\theta})|^2\,\ell(re^{i\theta})\,d\theta .$$

The imaginary part of the right side is non-negative. The left side is a finite sum, so $r\to1$ is harmless. Therefore

$$\|\psi^M\|^2=\|\psi^0\|^2-\frac{2t\Delta t}\hbar\sum_{\rm ends}\frac1{2\pi}\int_0^{2\pi}|F|^2\operatorname{Im}\ell\,d\theta\le\|\psi^0\|^2 \tag{7}$$

for every $\Delta t$, $\Delta x$ and $M$. This is unconditional stability. The lost norm is the probability now in the leads. On the unit circle $E$ is real. Inside the lead band, $V<E<V+4t$, a travelling wave has $\operatorname{Im}\ell>0$ and carries probability out; outside the band $\ell$ is real and no steady current flows. A state bound in the device still has an evanescent tail in the leads, and the probability held in that tail is part of the lost norm.

The one-site device illustrates (6). In its first step the two ends remove $2\times2\times0.864\times0.259\times|\varphi_0^0|^2$. With $|\varphi_0^0|^2=0.501$ this is 0.449, which leaves the 0.551 found above.

## Discretising the continuous condition instead

The other route derives a transparent condition for the continuum equation and then discretises it. Set $V=0$ and let the wave vanish initially beyond the boundary. A Laplace transform in time, with variable $\sigma$, gives $\hat\psi_{xx}=-(2im\sigma/\hbar)\hat\psi$. The decaying solution obeys

$$\hat\psi_x=-e^{-i\pi/4}\sqrt{\frac{2m}\hbar}\,\sqrt\sigma\,\hat\psi .$$

Since $1/\sqrt\sigma$ is the transform of $1/\sqrt{\pi\tau}$ and $\sigma\hat\psi$ that of the time derivative,

$$\psi_x(\tau)=-e^{-i\pi/4}\sqrt{\frac{2m}{\pi\hbar}}\int_0^\tau\frac{\partial_{\tau'}\psi(\tau')}{\sqrt{\tau-\tau'}}\,d\tau' . \tag{8}$$

This condition is correct. For an analytic Gaussian packet with the parameters used below, 200 nm ahead of its starting centre and at 550 fs, piecewise-linear quadrature of (8) gives the slope with relative error $9.3\times10^{-5}$ for 4000 intervals and $3.3\times10^{-5}$ for 8000.

On the time grid, let $\psi$ be linear between levels. The integral of $u^{-1/2}$ from $k\Delta t$ to $(k+1)\Delta t$ is $2\sqrt{\Delta t}\,b_k$, with $b_k=\sqrt{k+1}-\sqrt k$. Apply this to the averages $\varphi^n$, with $\varphi^{-1}=0$, and multiply (8) by $\Delta x$. Because $\Delta x\sqrt{2m/\hbar}=\sqrt{\hbar/t}$, the edge value is multiplied by $-q(w)$, where

$$q=e^{-i\pi/4}\frac2{\sqrt\pi}\sqrt{\frac\hbar{t\Delta t}}\,(1-w)\sum_{k\ge0}b_kw^k . \tag{9}$$

A one-sided slope, $\varphi_{N+1}-\varphi_N=-q\varphi_N$, gives the boundary factor $g=1-q$. Placing both slope and value midway between the sites gives $g=(1-q/2)/(1+q/2)$.

**The reflected amplitude.** Consider a steady wave of frequency $\omega$, with $\theta=\omega\Delta t$ and $w=e^{i\theta}$. Equation (2) gives $E=(2\hbar/\Delta t)\tan(\theta/2)$, and the lattice gives $E=4t\sin^2(\kappa/2)$. The outgoing factor per site is $\lambda=e^{i\kappa}$ with $0<\kappa<\pi$. Insert $\lambda^j+R\lambda^{-j}$ into $\varphi_{N+1}=g\varphi_N$:

$$R\lambda^{-N}(\lambda^{-1}-g)=\lambda^N(g-\lambda),\qquad |R|=\left|\frac{g-\lambda}{\lambda^{-1}-g}\right| . \tag{10}$$

Reflection vanishes only if $g=\lambda$. The exact condition satisfies this, because $\lambda$ is the limiting value of $\ell$.

For the centred form write $\lambda=(1-p/2)/(1+p/2)$, so $p=-2i\tan(\kappa/2)$. Over common denominators, $g-\lambda$ has numerator $p-q$ and $\lambda^{-1}-g$ has numerator $p+q$. The denominators have equal modulus because $p$ is imaginary. Thus $|R|=|p-q|/|p+q|$, a mismatch between two impedances.

**Small steps.** For $|w|<1$ the sum in (9) equals $(w^{-1}-1)L$, with $L=\sum_{k\ge1}\sqrt k\,w^k$. Put $w=e^{-s}$. The series for $L$ diverges on the unit circle, so the steady wave is reached as the limit $s\to-i\theta$ from $\operatorname{Re}s>0$. The Mellin representation of $L$ has integrand $\Gamma(u)\zeta(u-\tfrac12)s^{-u}$. Its poles at $u=\tfrac32$ and $u=0$ give

$$L=\frac{\sqrt\pi}2s^{-3/2}+\zeta(-\tfrac12)+O(s).$$

Also $(1-w)^2/w=s^2+s^4/12+\ldots$. Define $K^2=\hbar\omega/t$ and $c=-2\zeta(-\tfrac12)/\sqrt\pi=0.2346$. Using $s^{1/2}=e^{-i\pi/4}\theta^{1/2}$ and $s^{3/2}=-e^{i\pi/4}\theta^{3/2}$,

$$q=-iK\left[1+c\,e^{i\pi/4}\theta^{3/2}-\frac{\theta^2}{12}+\ldots\right].$$

The two expressions for $E$ give $\sin^2(\kappa/2)=(K^2/4)(1+\theta^2/12+\ldots)$. Converting sine to tangent,

$$p=-iK\left[1+\frac{K^2}8+\frac{\theta^2}{24}+\ldots\right].$$

To leading order in the mismatch, the centred form therefore has

$$|R|\simeq\frac12\left|\frac{K^2+\theta^2}8-c\,e^{i\pi/4}\theta^{3/2}\right| . \tag{11}$$

The first term is real, while the quadrature error has phase $\pi/4$. At fixed small $\theta$ no choice of $\Delta x$ cancels both parts: the imaginary part alone leaves $c\,\theta^{3/2}/(2\sqrt2)$.

The one-sided form is cruder as long as the time-kernel error is small beside $K$. Neglecting that error, $g\simeq1+iK$ and $\lambda\simeq1+iK-K^2/2$, so (10) gives $|R|\simeq(K^2/2)/(2K)=K/4$. This reflection comes mainly from the one-sided slope. The centred form removes it and leaves the two terms of (11). At 2 nm and 4 fs the first of these, mostly the lattice error $K^2/8$, is the larger; the time-kernel term overtakes it when $\Delta x$ alone is reduced to 1 nm, or when both steps are halved twice. Both reflections vanish when $\Delta x$ and $\Delta t$ tend to zero together. The proof of (7) carries over to either form if $\operatorname{Im}g\ge0$ for $|z|>1$, which is not examined here.

## A packet leaving a 500 nm region

Let a 25 meV electron with $m=0.067\,m_e$ start at 300 nm in a region of 250 sites. Its initial amplitude is proportional to $\exp[-(x-300\ \mathrm{nm})^2/4d^2+ik_0x]$, with $d=25$ nm and $k_0=0.2097\ \mathrm{nm}^{-1}$. The run has 300 steps of 4 fs. Here $K=\sqrt{0.025/0.14216}=0.419$ and $\theta=0.152$.

A harder case tests exactness: a 30 meV barrier on three sites, starting at 400 nm, with the potential at $-10$ meV everywhere to its right, both in the rest of the device and in the lead. A lattice with 700 further sites on each side serves as reference. Inside the device the amplitudes differ by at most $7\times10^{-16}$, for a packet of unit norm. The probability lost is 0.5734566, both from the norm and from the integral in (7).

Stability was tested with random initial states and random potentials within $\pm0.5$ eV on 60 sites, between leads at 0.1 and $-0.2$ eV. Over 400 steps of 0.1, 4 or 1000 fs, the squared norm did not exceed its initial value beyond rounding.

Now remove the barrier and the lead offset, and change only the right-hand condition. After 1200 fs the exact condition leaves a probability of $9.0\times10^{-7}$ in the region, as the infinite lattice would. The one-sided kernel leaves $1.0\times10^{-2}$ and the centred kernel $9.0\times10^{-5}$. Subtracting the exact wave isolates the spurious part: its squared norm is $1.0155\times10^{-2}$ and $8.955\times10^{-5}$. Equation (10), squared and averaged over the packet's momentum distribution, gives the same values to the digits shown.

At 25 meV, halving both steps repeatedly from 2 nm and 4 fs gives:

| $\Delta x$ (nm) | one-sided $\lvert R\rvert$ | centred $\lvert R\rvert$ |
|---|---|---|
| 2 | 0.101 | $9.31\times10^{-3}$ |
| 1 | 0.0509 | $2.24\times10^{-3}$ |
| 0.5 | 0.0256 | $6.38\times10^{-4}$ |
| 0.25 | 0.0129 | $2.19\times10^{-4}$ |

The one-sided values halve, as $K/4$ requires. The centred values fall by factors of 4.2, 3.5 and 2.9. In the limit of fine meshes the $\theta^{3/2}$ term dominates (11) and the factor tends to $2^{3/2}=2.8$. The table has not reached that limit: at 0.25 nm the first term of (11) is still about 0.6 of the second in size, and (11) gives a factor of about 2.7 for the next halving. With $\Delta t$ held at 4 fs, a scan over $\Delta x$ finds a smallest centred value of $4.96\times10^{-3}$, at 1.10 nm. The bound from the imaginary part is $0.2346\times0.152^{3/2}/(2\sqrt2)=4.9\times10^{-3}$. Refining space alone does not remove the reflection.

## What the numbers mean for a real lead

The parameters are rough values for pure GaAs at 77 K. Of the assumptions examined here, coherent motion is the one a real lead breaks most strongly. A mobility of $10^5\ \mathrm{cm^2/Vs}$, which requires pure material, corresponds to a momentum relaxation time of 3.8 ps. Treated as a constant rate, it gives a 27 % chance of momentum relaxation in 1.2 ps, far above either boundary error. Small-angle scattering, which hardly lowers the mobility, can break coherence sooner. Absorption of a 36 meV polar optical phonon has a chance of 3.7 %, and, for a parabolic band and $V=0$, 1.8 % of the packet has enough energy to emit one (1.3 % with nonparabolicity). In the $-10$ meV lead of the barrier test about 40 % of the transmitted wave lies above the threshold, where a few meV of excess energy give emission within about half a picosecond. Nonparabolicity lowers the velocity at $k_0$ by 2.8 %. For a lead density of $10^{15}\ \mathrm{cm^{-3}}$ the thermal occupation at 25 meV is $4\times10^{-4}$, so Pauli blocking is small.

The scheme has its own error: at $k_0$ the packet moves at 0.350 nm/fs instead of the parabolic 0.362 nm/fs, 3.45 % too slowly before rounding. The exact boundary does not repair this. It ensures that what remains in the device belongs to the chosen lattice model and not to the place where the grid was cut. The numerical output below lists the remaining values.

## Computed results

```
Mass 0.067 m_e; packet energy 25.0 meV; width sigma 25.0 nm
Region 500 nm, 250 nodes; packet start 300 nm
dx 2.0 nm; dt 4.0 fs; 300 steps; duration 1200 fs
Hopping 0.14216 eV; k0 0.20967 1/nm; k0*dx 0.4193; omega*dt 0.1519
ell_0 (V=0): +1.830110e-01 +2.592858e-01 i
ell_1 (V=0): +4.077548e-01 +1.885341e-01 i
ell_2 (V=0): +2.048007e-01 -1.875732e-01 i
ell_10 (V=0): +4.347148e-03 +1.197151e-02 i
ell_100 (V=0): -5.159700e-05 +3.297716e-04 i
Envelope of |ell_k| k^1.5: k 1000-1999 0.9094; k 2000-4000 0.9094
Coefficient error against driven half-chain: 3.6e-16
Barrier test: height 30 meV, 3 nodes; right lead -10 meV
Largest amplitude error against large lattice: 7.4e-16
Barrier test probability lost: norm 0.5734566; Parseval 0.5734566
Stability test dt 0.1 fs: largest squared norm / initial 1.0000000000
Stability test dt 4.0 fs: largest squared norm / initial 1.0000000000
Stability test dt 1000.0 fs: largest squared norm / initial 1.0000000000
Continuous-kernel slope error: 4000 steps 9.34e-05; 8000 steps 3.32e-05
Probability left, exact condition: 9.044e-07
Probability left, one-sided kernel: 1.016e-02
Probability left, centred kernel: 9.046e-05
Reflected probability, one-sided: run 1.0155e-02; formula 1.0155e-02
Reflected probability, centred: run 8.9549e-05; formula 8.9549e-05
|r| at 25 meV, dx 2.00 nm, dt 4.00 fs: one-sided 1.013e-01; centred 9.311e-03
|r| at 25 meV, dx 1.00 nm, dt 2.00 fs: one-sided 5.085e-02; centred 2.241e-03
|r| at 25 meV, dx 0.50 nm, dt 1.00 fs: one-sided 2.562e-02; centred 6.383e-04
|r| at 25 meV, dx 0.25 nm, dt 0.50 fs: one-sided 1.289e-02; centred 2.186e-04
Leading laws at finest mesh: one-sided 1.310e-02; centred 2.217e-04
Coefficient c in centred law: 0.23457
Smallest centred |r| over dx at dt 4.0 fs: 4.957e-03 at dx 1.103 nm
Leading law for that minimum: 4.911e-03
Velocity: parabolic 0.3623 nm/fs; scheme 0.3498 nm/fs
Scheme velocity error: -3.45 %
Rough GaAs inputs: gap 1.5 eV; LO phonon 36 meV; eps 10.9, 12.9
Temperature 77 K; mobility 1e+05 cm2/Vs; density 1e+15 cm^-3
Nonparabolicity 0.580 1/eV; velocity change -2.78 %
Momentum relaxation time 3809 fs; chance during run 27.0 %
LO absorption rate 3.151e+10 1/s; chance during run 3.71 %
Packet fraction above LO emission threshold: 1.80 %
Thermal occupation of lead state at packet energy: 4.08e-04
```
